# Radially polarized intensity in a linearly polarized dipole pole: verification in Python

```python
"""
Result under test: a uniform annular-sector pole of full azimuthal opening D,
lit with one fixed linear polarization that is tangential at the pole centre,
has the radially polarized intensity fraction R = (1 - sin(D)/D)/2.
Symbols: x = dipole axis, y = polarization, phi = azimuth from x,
rho = pupil radius (edge of lens pupil = 1), theta = ray angle in resist.
The program also tests shape, tilt, blur and purity corrections, and the
vector contrast of the two-beam image of a line grating.
"""
import numpy as np
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import erf

# Rough typical parameters of ArF water-immersion lithography
wavelength = 193.4      # nm
NA = 1.35
rho_in, rho_out = 0.70, 0.90
pitch = 90.0            # nm
n_water, n_resist = 1.44, 1.70
opening_deg = 35.0
D = np.radians(opening_deg)
purity = 0.97           # intensity fraction in wanted polarization
tilt = np.radians(2.0)
blur = np.radians(3.0)  # standard deviation
defocus = 40.0          # nm, inside resist


def radial_fraction(width):
    return 0.5 * (1 - np.sin(width) / width)


# ---- Radial fraction from the definition, by summing pupil pixels ----
N = 2000
axis = (np.arange(N) + 0.5) * 2 / N - 1
X, Y = np.meshgrid(axis, axis)
RHO = np.hypot(X, Y)
PHI = np.arctan2(np.abs(Y), np.abs(X))   # folds both poles together
ring = (RHO > rho_in) & (RHO < rho_out)


def pixel_fraction(weight, ex, ey):
    """Intensity fraction of the field (ex, ey) along the radial direction."""
    projected = (ex * X + ey * Y) / RHO
    return np.sum(weight * projected**2) / (np.sum(weight) * (ex**2 + ey**2))


R = radial_fraction(D)
sector = (ring & (PHI < D / 2)).astype(float)
R_pixels = pixel_fraction(sector, 0.0, 1.0)
for degrees in (20, 35, 60, 90, 180):
    width = np.radians(degrees)
    mask = (ring & (PHI < width / 2)).astype(float)
    assert abs(pixel_fraction(mask, 0, 1) - radial_fraction(width)) < 2e-4
profile = sector * (1 + 3 * ((RHO - rho_in) / (rho_out - rho_in))**2)
R_profile = pixel_fraction(profile, 0, 1)
assert abs(R_profile - R) < 2e-4
assert D**2 / 12 - D**4 / 240 < R < D**2 / 12
assert 0.025 < R_pixels < 0.035

# Circular pole subtending the same angle
centre = 0.70
disc = (np.hypot(np.abs(X) - centre, Y) < centre * np.sin(D / 2)).astype(float)
R_disc = np.sin(D / 2)**2 / 4
assert abs(pixel_fraction(disc, 0, 1) - R_disc) < 2e-4

# Tilted polarization
R_tilt = 0.5 * (1 - np.cos(2 * tilt) * np.sin(D) / D)
assert abs(pixel_fraction(sector, np.sin(tilt), np.cos(tilt)) - R_tilt) < 2e-4

# Incoherent admixture of the orthogonal polarization
R_impure = purity * R + (1 - purity) * (1 - R)
R_impure_pixels = (purity * R_pixels
                   + (1 - purity) * pixel_fraction(sector, 1, 0))
assert abs(R_impure_pixels - R_impure) < 2e-4


# Gaussian blur of the pole edges in azimuth
def blurred(phi):
    s = np.sqrt(2) * blur
    return 0.5 * (erf((phi + D / 2) / s) - erf((phi - D / 2) / s))


top = quad(lambda p: blurred(p) * np.sin(p)**2, 0, 1.5, limit=200)[0]
bottom = quad(blurred, 0, 1.5, limit=200)[0]
R_blur = 0.5 * (1 - np.exp(-2 * blur**2) * np.sin(D) / D)
assert abs(top / bottom - R_blur) < 1e-7

# ---- Fresnel transmission from field continuity at water/resist ----
rho_mid = 0.5 * (rho_in + rho_out)
theta_w = np.arcsin(NA * rho_mid / n_water)
theta = np.arcsin(NA * rho_mid / n_resist)
cw, cr = np.cos(theta_w), np.cos(theta)
t_s = np.linalg.solve([[-1, 1], [n_water * cw, n_resist * cr]],
                      [1, n_water * cw])[1]
t_p = np.linalg.solve([[cw, cr], [-n_water, n_resist]],
                      [cw, n_water])[1]
ps_ratio = (t_p / t_s)**2
assert abs(ps_ratio - 1 / np.cos(theta_w - theta)**2) < 1e-12
R_resist = R * ps_ratio / (R * ps_ratio + 1 - R)


# ---- Vector image: each pupil field turns with its ray ----
def rotate_to_ray(field, kx, ky):
    """Smallest rotation carrying the optical axis onto the ray."""
    kz = np.sqrt(1 - kx**2 - ky**2)
    v = np.stack([-ky, kx, np.zeros_like(kx)], axis=-1)
    once = np.cross(v, field)
    return field + once + np.cross(v, once) / (1 + kz)[:, None]


gx, gw = np.polynomial.legendre.leggauss(24)
rho_nodes = rho_mid + 0.5 * (rho_out - rho_in) * gx
phi_nodes = 0.5 * D * gx
RR, PP = np.meshgrid(rho_nodes, phi_nodes, indexing="ij")
WW = np.outer(gw * rho_nodes, gw)
sx = np.concatenate([(RR * np.cos(PP)).ravel(), -(RR * np.cos(PP)).ravel()])
sy = np.tile((RR * np.sin(PP)).ravel(), 2)
weights = np.tile(WW.ravel(), 2)
weights = weights / weights.sum()
order_step = wavelength / (pitch * NA)
sx2 = sx - np.sign(sx) * order_step
# Exactly two orders enter the pupil for every source point
assert np.all(np.hypot(sx2, sy) < 1)
assert np.all(np.hypot(sx + np.sign(sx) * order_step, sy) > 1)
assert np.all(np.hypot(sx - 2 * np.sign(sx) * order_step, sy) > 1)

zero = np.zeros_like(sx)
one = np.ones_like(sx)
field_y = np.stack([zero, one, zero], axis=-1)
field_x = np.stack([one, zero, zero], axis=-1)
field_t = np.stack([-sy, sx, zero], axis=-1) / np.hypot(sx, sy)[:, None]
positions = np.linspace(0, pitch, 41)


def image(field, z=0.0):
    """Intensity across one pitch, summed over incoherent source points."""
    scale = NA / n_resist
    k = 2 * np.pi * n_resist / wavelength
    beams = []
    for px in (sx, sx2):
        kx, ky = scale * px, scale * sy
        kz = np.sqrt(1 - kx**2 - ky**2)
        beams.append((rotate_to_ray(field, kx, ky), kx, kz))
    result = []
    for x in positions:
        total = sum(e * np.exp(1j * k * (kx * x + kz * z))[:, None]
                    for e, kx, kz in beams)
        result.append(np.sum(weights * np.sum(np.abs(total)**2, axis=1)))
    return np.array(result)


def contrast(intensity):
    high, low = intensity.max(), intensity.min()
    return (high - low) / (high + low)


image_y, image_x = image(field_y), image(field_x)
C_y, C_x, C_t = contrast(image_y), contrast(image_x), contrast(image(field_t))
C_impure = contrast(purity * image_y + (1 - purity) * image_x)
C_defocus = contrast(image(field_y, defocus))

# Mirrored order pairs: rotated fields against the closed formulas
phi = phi_nodes
kx, ky = np.sin(theta) * np.cos(phi), np.sin(theta) * np.sin(phi)
flat = np.zeros_like(phi)
pair_y = np.stack([flat, flat + 1, flat], axis=-1)
pair_t = np.stack([-np.sin(phi), np.cos(phi), flat], axis=-1)
dots = [np.sum(rotate_to_ray(f, kx, ky) * rotate_to_ray(f, -kx, ky), axis=1)
        for f in (pair_y, pair_t)]
s2 = np.sin(2 * phi)**2
assert np.allclose(dots[0], 1 - 0.5 * s2 * (1 - cr)**2, atol=1e-12)
assert np.allclose(dots[1], 1 - s2 * (1 - cr), atol=1e-12)
mean_s2 = 0.5 * (1 - np.sin(2 * D) / (2 * D))
loss_y = 0.5 * mean_s2 * (1 - cr)**2
loss_t = mean_s2 * (1 - cr)
assert abs(np.sum(gw * (1 - dots[0])) / 2 - loss_y) < 1e-10
assert abs(np.sum(gw * (1 - dots[1])) / 2 - loss_t) < 1e-10
loss_naive = 2 * R * np.sin(theta)**2
# The full source has radial width and unequal order angles, hence the
# loose comparison with mirrored pairs at one fixed theta
assert abs((1 - C_y) / loss_y - 1) < 0.25
assert abs((1 - C_t) / loss_t - 1) < 0.25
assert 1 - C_y < loss_naive / 4
assert C_t < C_y and C_impure < C_y

width_3pc = brentq(lambda w: radial_fraction(w) - 0.03, 0.1, 2.0)


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


show("Full pole opening", opening_deg, "deg", 1)
show("Full pole opening", D, "rad", 6)
show("sin(D)", np.sin(D), "", 6)
show("sin(D)/D", np.sin(D) / D, "", 6)
show("Radial fraction, formula", 100 * R, "%")
show("Radial fraction, pixel sum", 100 * R_pixels, "%")
show("Same, non-uniform radial profile", 100 * R_profile, "%")
show("Tangential fraction", 100 * (1 - R), "%")
show("Upper estimate D^2/12", 100 * D**2 / 12, "%")
show("Lower estimate D^2/12-D^4/240", 100 * (D**2 / 12 - D**4 / 240), "%")
show("Radial fraction at pole edge", 100 * np.sin(D / 2)**2, "%")
show("Opening for exactly 3 %", np.degrees(width_3pc), "deg", 2)
for degrees in (20, 60, 70, 90):
    show(f"Radial fraction, opening {degrees} deg",
         100 * radial_fraction(np.radians(degrees)), "%", 3)
show("Circular pole, same subtended angle", 100 * R_disc, "%", 3)
show("Wavelength", wavelength, "nm", 1)
show("Numerical aperture", NA, "", 2)
show("Inner pole radius / pupil radius", rho_in, "", 2)
show("Outer pole radius / pupil radius", rho_out, "", 2)
show("Grating pitch", pitch, "nm", 1)
show("Water index", n_water, "", 2)
show("Resist index", n_resist, "", 2)
show("Order spacing / pupil radius", order_step)
show("Mid-pole ray angle in water", np.degrees(theta_w), "deg", 2)
show("Mid-pole ray angle in resist", np.degrees(theta), "deg", 2)
show("Wanted-polarization fraction", 100 * purity, "%", 1)
show("Radial fraction with that purity", 100 * R_impure, "%", 3)
show("Polarization tilt", np.degrees(tilt), "deg", 1)
show("Radial fraction with tilt", 100 * R_tilt, "%", 3)
show("Azimuthal blur, standard deviation", np.degrees(blur), "deg", 1)
show("Radial fraction with blur", 100 * R_blur, "%", 3)
show("p/s intensity transmission ratio", ps_ratio)
show("Radial fraction after water/resist", 100 * R_resist, "%", 3)
show("Mean of sin^2(2 phi) over pole", mean_s2)
show("Contrast loss if R were grating TM", 100 * loss_naive, "%", 3)
show("Mirrored-pair loss, fixed y", 100 * loss_y, "%", 3)
show("Mirrored-pair loss, local tangential", 100 * loss_t, "%", 3)
show("Full-source contrast, fixed y", C_y, "", 5)
show("Full-source loss, fixed y", 100 * (1 - C_y), "%", 3)
show("Full-source contrast, local tangential", C_t, "", 5)
show("Full-source loss, local tangential", 100 * (1 - C_t), "%", 3)
show("Full-source contrast, x polarization", C_x, "", 5)
show("Contrast with impure polarization", C_impure, "", 5)
show("Defocus in resist", defocus, "nm", 1)
show("Contrast, fixed y, with defocus", C_defocus, "", 5)
print("verified")
```

Running it gives:

```
Full pole opening: 35.0 deg
Full pole opening: 0.610865 rad
sin(D): 0.573576
sin(D)/D: 0.938957
Radial fraction, formula: 3.0521 %
Radial fraction, pixel sum: 3.0521 %
Same, non-uniform radial profile: 3.0520 %
Tangential fraction: 96.9479 %
Upper estimate D^2/12: 3.1096 %
Lower estimate D^2/12-D^4/240: 3.0516 %
Radial fraction at pole edge: 9.0424 %
Opening for exactly 3 %: 34.69 deg
Radial fraction, opening 20 deg: 1.009 %
Radial fraction, opening 60 deg: 8.650 %
Radial fraction, opening 70 deg: 11.543 %
Radial fraction, opening 90 deg: 18.169 %
Circular pole, same subtended angle: 2.261 %
Wavelength: 193.4 nm
Numerical aperture: 1.35
Inner pole radius / pupil radius: 0.70
Outer pole radius / pupil radius: 0.90
Grating pitch: 90.0 nm
Water index: 1.44
Resist index: 1.70
Order spacing / pupil radius: 1.5918
Mid-pole ray angle in water: 48.59 deg
Mid-pole ray angle in resist: 39.44 deg
Wanted-polarization fraction: 97.0 %
Radial fraction with that purity: 5.869 %
Polarization tilt: 2.0 deg
Radial fraction with tilt: 3.166 %
Azimuthal blur, standard deviation: 3.0 deg
Radial fraction with blur: 3.309 %
p/s intensity transmission ratio: 1.0259
Radial fraction after water/resist: 3.129 %
Mean of sin^2(2 phi) over pole: 0.1154
Contrast loss if R were grating TM: 2.464 %
Mirrored-pair loss, fixed y: 0.299 %
Mirrored-pair loss, local tangential: 2.629 %
Full-source contrast, fixed y: 0.99675
Full-source loss, fixed y: 0.325 %
Full-source contrast, local tangential: 0.97210
Full-source loss, local tangential: 2.790 %
Full-source contrast, x polarization: 0.19495
Contrast with impure polarization: 0.97270
Defocus in resist: 40.0 nm
Contrast, fixed y, with defocus: 0.98268
verified
```
